# Screened acoustic-phonon momentum relaxation in a degenerate two-dimensional electron gas: verification in Python

```python
# Result under test: for a degenerate 2D electron gas and 3D acoustic phonons, static
# screening turns the low-temperature momentum-relaxation rates from T^5 to T^7
# (deformation potential) and from T^3 to T^5 (piezoelectric coupling).
# Symbols: Q=(q,qz) phonon wavevector, q in the plane; kF Fermi wavevector; qs screening
# wavevector; b Fang-Howard parameter, density b^3 z^2 exp(-b z)/2; D deformation
# potential; h14 piezoelectric field per strain; vl, vt sound speeds; rho mass density.
# Kinds: "dp" deformation, "pl" piezo longitudinal, "pt" piezo, both transverse modes.
import numpy as np
from math import factorial, pi
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.special import expit, zeta

hbar, kB, e = sc.hbar, sc.k, sc.e
g = 2
density = 3e15
mass = 0.067 * sc.m_e
kappa = 12.9
rho = 5300.0
vl, vt = 5200.0, 3000.0
D = 7.0 * e
h14 = 1.4e9
mean_z = 10e-9
b = 3 / mean_z
kF = np.sqrt(4 * pi * density / g)
EF = (hbar * kF) ** 2 / (2 * mass)
vF = hbar * kF / mass
qs = g * mass * e**2 / (4 * pi * sc.epsilon_0 * kappa * hbar**2)
speed = {"dp": vl, "pl": vl, "pt": vt}
KINDS = ("dp", "pl", "pt")


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def layer_screening(q):
    y = q / b
    return (8 + 9 * y + 3 * y**2) / (8 * (1 + y) ** 3)


def layer_phonon(qz):
    return (1 + (qz / b) ** 2) ** -3


def epsilon(q):
    return 1 + qs * layer_screening(q) / q


def coupling(kind, Q, sin, cos):
    """Squared bare matrix element times crystal volume, averaged over in-plane directions."""
    v = speed[kind]
    if kind == "dp":
        return hbar * D**2 * Q / (2 * rho * v)
    if kind == "pl":
        angular = 4.5 * sin**4 * cos**2
    else:
        angular = 4 * sin**2 * cos**4 + sin**6 / 2
    return hbar * (e * h14) ** 2 * angular / (2 * rho * v * Q)


# Limiting laws: angular integral and power of temperature
ANGLE = {("dp", True): 3 * pi / 8, ("dp", False): pi / 2,
         ("pl", True): 63 * pi / 512, ("pl", False): 45 * pi / 256,
         ("pt", True): 87 * pi / 512, ("pt", False): 59 * pi / 256}


def limiting_rate(T, kind, screened=True):
    p = (5 if kind == "dp" else 3) + (2 if screened else 0)
    strength = D**2 if kind == "dp" else (e * h14) ** 2
    pref = mass * strength / (4 * pi**2 * rho * hbar * kF**3 * kB * T)
    if screened:
        pref /= qs**2
    qT = kB * T / (hbar * speed[kind])
    return pref * ANGLE[kind, screened] * factorial(p) * zeta(p) * qT ** (p + 1)


def full_rate(T, kind, screened=True, n=160):
    """Degenerate-gas quadrature with full static screening and layer thickness."""
    v = speed[kind]
    qT = kB * T / (hbar * v)
    a, wa = gauss(n, 0, np.arcsin(min(1.0, 45 * qT / (2 * kF))))
    z, wz = gauss(n, 0, 45 * qT)
    q, qz = 2 * kF * np.sin(a)[:, None], z[None, :]
    Q = np.hypot(q, qz)
    bose = 1 / (4 * np.sinh(Q / (2 * qT)) ** 2)
    strength = coupling(kind, Q, q / Q, qz / Q) * 2 * rho * v * Q / hbar
    f = q**2 * strength * bose * layer_phonon(qz)
    if screened:
        f = f / epsilon(q) ** 2
    total = 2 * 2 * kF * (wa @ f @ wz)
    return mass * total / (4 * pi**2 * rho * hbar * kF**3 * kB * T)


# Direct golden-rule force on a displaced Fermi distribution, no linearization
X, WX = gauss(48, 0, 45)
TH, WTH = gauss(40, 0, pi / 2)
PHI = 2 * pi * (np.arange(8) + 0.5) / 8
ENERGY_STEP = 0.6
ENERGY = np.arange(-80, 35, ENERGY_STEP)
cache = {}


def net_absorption(T, v):
    """In-plane-angle moment of absorption minus emission, per unit drift speed."""
    if (T, v) in cache:
        return cache[T, v]
    kT = kB * T
    drift = 1e-2 * kT / (hbar * kF)
    result = np.zeros((len(X), len(TH)))
    cosphi = np.cos(PHI)[None, :, None]
    sinphi = np.sin(PHI)[None, :, None]
    en = ENERGY[None, None, :]
    for i, x in enumerate(X):
        Q = x * kT / (hbar * v)
        q = (Q * np.sin(TH))[:, None, None]
        kpar = mass * v * Q / (hbar * q) - q / 2
        kperp2 = 2 * mass * (EF + en * kT) / hbar**2 - kpar**2
        allowed = kperp2 > 0
        kperp = np.sqrt(np.where(allowed, kperp2, 1.0))
        measure = np.where(allowed, mass * kT * ENERGY_STEP / (hbar**2 * kperp), 0)
        N = 1 / np.expm1(x)
        for sign in (1, -1):
            ku = drift * (kpar * cosphi - sign * kperp * sinphi)
            start = en - hbar * ku / kT
            end = start + x - hbar * q * drift * cosphi / kT
            net = (N * expit(-start) * expit(end)
                   - (N + 1) * expit(-end) * expit(start))
            result[i] += (measure * net * cosphi).sum(axis=(1, 2)) * 2 * pi / 8
    cache[T, v] = result / drift
    return cache[T, v]


def golden_rate(T, kind, screened=True):
    v = speed[kind]
    qT = kB * T / (hbar * v)
    Q = (X * qT)[:, None]
    sin, cos = np.sin(TH)[None, :], np.cos(TH)[None, :]
    q = Q * sin
    m2 = coupling(kind, Q, sin, cos) * layer_phonon(Q * cos)
    if screened:
        m2 = m2 / epsilon(q) ** 2
    f = (Q**2 * sin / (2 * pi) ** 3 * hbar * q * 2 * pi / hbar * m2
         * g * mass / ((2 * pi) ** 2 * hbar**2 * q) * net_absorption(T, v))
    force = 2 * qT * (WX @ f @ WTH)
    return -force / (density * mass)


for kind in KINDS:
    for screened in (True, False):
        direct = golden_rate(0.002, kind, screened)
        assert abs(direct / limiting_rate(0.002, kind, screened) - 1) < 0.015
    assert abs(golden_rate(0.2, kind) / full_rate(0.2, kind) - 1) < 0.01

powers = {}
for name, kinds in (("DP", ("dp",)), ("PE", ("pl", "pt"))):
    for screened in (True, False):
        low = sum(golden_rate(0.002, k, screened) for k in kinds)
        high = sum(golden_rate(0.004, k, screened) for k in kinds)
        powers[name, screened] = np.log2(high / low)
for key, expected in ((("DP", True), 7), (("DP", False), 5),
                      (("PE", True), 5), (("PE", False), 3)):
    assert abs(powers[key] - expected) < 0.03

# Static polarizability from a principal-value integral over the filled disk
for ratio in (0.2, 1.5):
    q = ratio * kF
    pv = quad(lambda t: np.sqrt(max(0.0, 1 - t * t)), -1, 1,
              weight="cauchy", wvar=-ratio / 2)[0] * kF
    polarizability = g / (4 * pi**2) * (2 * mass / hbar**2) * 2 * pv / q
    qs_numeric = e**2 * polarizability / (2 * sc.epsilon_0 * kappa)
    assert abs(qs_numeric / qs - 1) < 1e-4

# Layer form factors from the density, lengths in units of 1/b
profile = lambda z: z**2 * np.exp(-z) / 2
for y in (0.1, 0.8):
    half = dblquad(lambda z2, z1: profile(z1) * profile(z2) * np.exp(-y * (z1 - z2)),
                   0, 45, 0, lambda z1: z1)[0]
    assert abs(2 * half / layer_screening(y * b) - 1) < 1e-6
    re = quad(lambda z: profile(z) * np.cos(y * z), 0, 50)[0]
    im = quad(lambda z: profile(z) * np.sin(y * z), 0, 50)[0]
    assert abs((re**2 + im**2) / layer_phonon(y * b) - 1) < 1e-6

# First correction to the screened deformation-potential law
def first_correction(T):
    qT = kB * T / (hbar * vl)
    mean_q = qT * 8 * zeta(8) / zeta(7) * (16 / 15) / (3 * pi / 8)
    return (15 / (4 * b) - 2 / qs) * mean_q, mean_q


tiny_T = 1e-4
deviation = full_rate(tiny_T, "dp") / limiting_rate(tiny_T, "dp") - 1
assert abs(deviation / first_correction(tiny_T)[0] - 1) < 0.03

# Dynamic response at long wavelength, checked at a complex frequency
z = 0.3 + 0.01j
angles = 2 * pi * np.arange(20000) / 20000
average = np.mean(np.cos(angles) / (np.cos(angles) - z))
assert abs(average - (1 + 1j * z / np.sqrt(1 - z * z))) < 1e-8


def dynamic_ratio(kind):
    s0 = speed[kind] / vF
    def weight(t):
        c = coupling(kind, 1.0, np.sin(t), np.cos(t)) / coupling(kind, 1.0, 0.8, 0.6)
        return np.sin(t) ** 4 * c
    cut = np.arcsin(s0)
    top = quad(lambda t: weight(t) * np.sqrt(max(0, 1 - (s0 / np.sin(t)) ** 2)),
               cut, pi / 2)[0]
    return top / quad(weight, 0, pi / 2)[0]


# Energy-resolved linearized Boltzmann equation in the strongly screened limit,
# with the coupling averaged over in-plane directions
def boltzmann(kind, eta, impurity_factor=0.0):
    """eta=(kT/(hbar v kF))^2/2; returns excess conductivity, rate, added rate."""
    p = 4 if kind == "dp" else 2
    a0, a1 = ANGLE[kind, False], ANGLE[kind, True]
    x = np.linspace(-30, 30, 401)
    h = x[1] - x[0]
    y = x[None, :] - x[:, None]
    w = np.abs(y)
    phonon = np.zeros_like(y)
    off = w > 0
    phonon[off] = np.abs(1 / np.expm1(y[off]))
    base = expit(x)[None, :] / expit(x)[:, None] * phonon * h
    out_rate = base * a0 * w**p
    loss = base * a1 * eta * w ** (p + 2)
    thermal = expit(x) * expit(-x) * h
    norm = thermal.sum()
    rate = thermal @ loss.sum(axis=1) / norm
    impurity = impurity_factor * rate
    matrix = np.diag(out_rate.sum(axis=1) + impurity) - (out_rate - loss)
    response = np.linalg.solve(matrix, np.ones(len(x)))
    exact = norm / (thermal @ response)
    return (rate + impurity) / exact - 1, rate, exact - impurity


for kind in ("dp", "pt"):
    p = 7 if kind == "dp" else 5
    excess_a, rate_a, _ = boltzmann(kind, 1e-4)
    excess_b, _, _ = boltzmann(kind, 1e-5)
    assert 0 < excess_b < excess_a < 0.05
    assert abs(excess_a / excess_b / 10 - 1) < 0.1
    closed = 2 * ANGLE[kind, True] * 1e-4 * factorial(p) * zeta(p)
    assert abs(rate_a / closed - 1) < 2e-3
    _, rate_i, added = boltzmann(kind, 1e-4, impurity_factor=1e6)
    assert abs(added / rate_i - 1) < 0.01


# Elastic anisotropy: cubic sound waves in every direction
def elastic_sums(c11, c12, c44, mass_density):
    t, wt = gauss(48, 0, pi)
    phi = 2 * pi * (np.arange(48) + 0.5) / 48
    T2, P2 = np.meshgrid(t, phi, indexing="ij")
    n = np.stack([np.sin(T2) * np.cos(P2), np.sin(T2) * np.sin(P2), np.cos(T2)], -1)
    mat = (c12 + c44) * n[..., :, None] * n[..., None, :]
    for i in range(3):
        mat[..., i, i] = c44 + (c11 - c44) * n[..., i] ** 2
    val, vec = np.linalg.eigh(mat)
    v = np.sqrt(val / mass_density)
    piezo = 2 * np.stack([n[..., 1] * n[..., 2], n[..., 2] * n[..., 0],
                          n[..., 0] * n[..., 1]], -1)
    dp = (np.einsum("...i,...ij->...j", n, vec) ** 2 / v**8).sum(-1)
    pe = (np.einsum("...i,...ij->...j", piezo, vec) ** 2 / v**6).sum(-1)
    weight = wt * np.sin(t) ** 4
    return weight @ dp.mean(axis=1), weight @ pe.mean(axis=1)


iso_dp = ANGLE["dp", True] / vl**8
iso_pe = ANGLE["pl", True] / vl**6 + ANGLE["pt", True] / vt**6
c11i, c44i = rho * vl**2, rho * vt**2
check_dp, check_pe = elastic_sums(c11i, c11i - 2 * c44i, c44i, rho)
assert abs(check_dp / iso_dp - 1) < 1e-6 and abs(check_pe / iso_pe - 1) < 1e-6
C11, C12, C44 = 119e9, 54e9, 59e9
cubic_dp, cubic_pe = elastic_sums(C11, C12, C44, rho)


def total(function, T, name, screened=True):
    kinds = ("dp",) if name == "DP" else ("pl", "pt")
    return sum(function(T, k, screened) for k in kinds)


def local_power(T, name):
    r = 1.01
    return np.log(total(full_rate, T * r, name) / total(full_rate, T / r, name)) \
        / (2 * np.log(r))


print("INPUTS (rough typical GaAs heterojunction values)")
print(f"density {density*1e-4:.2e} cm^-2; mass {mass/sc.m_e:.3f} m_e; g {g}")
print(f"permittivity {kappa:.1f}; mass density {rho/1000:.2f} g/cm^3")
print(f"sound speeds: vl {vl/1000:.2f}, vt {vt/1000:.2f} km/s")
print(f"D {D/e:.1f} eV; h14 {h14:.2e} V/m; mean layer distance {mean_z*1e9:.1f} nm")
print("SCALES")
print(f"kF {kF*1e-9:.4f} nm^-1; qs {qs*1e-9:.4f} nm^-1; b {b*1e-9:.4f} nm^-1")
print(f"EF {EF/e*1000:.2f} meV; vF {vF/1000:.1f} km/s")
print(f"Bloch-Grueneisen temperature 2 hbar v kF/k: l {2*hbar*vl*kF/kB:.2f} K, "
      f"t {2*hbar*vt*kF/kB:.2f} K")
print(f"screening temperature hbar v qs/k: l {hbar*vl*qs/kB:.2f} K, "
      f"t {hbar*vt*qs/kB:.2f} K")
print("POWERS from direct golden-rule force, 2 to 4 mK")
print(f"DP: screened {powers['DP', True]:.3f}, unscreened {powers['DP', False]:.3f}")
print(f"PE: screened {powers['PE', True]:.3f}, unscreened {powers['PE', False]:.3f}")
print("LIMITING COEFFICIENTS")
print(f"DP rate/T^7 {total(limiting_rate, 1.0, 'DP'):.4e} s^-1 K^-7")
print(f"PE rate/T^5 {total(limiting_rate, 1.0, 'PE'):.4e} s^-1 K^-5")
print("FULL STATIC RATES: T(K), DP(1/s), power, full/limit; PE(1/s), power, full/limit")
for T in (0.02, 0.05, 0.1, 0.2, 0.5, 1.0, 2.0, 4.0):
    parts = []
    for name in ("DP", "PE"):
        r = total(full_rate, T, name)
        parts.append(f"{r:.3e} {local_power(T, name):.2f} "
                     f"{r/total(limiting_rate, T, name):.3f}")
    print(f"{T:.2f} | {parts[0]} | {parts[1]}")

T0 = 0.1
rate_dp, rate_pe = total(full_rate, T0, "DP"), total(full_rate, T0, "PE")
rate_sum = rate_dp + rate_pe
correction, mean_q = first_correction(T0)
print(f"EXAMPLE at {T0:.2f} K")
print(f"total phonon rate {rate_sum:.4e} 1/s; relaxation time {1/rate_sum:.4e} s")
print(f"phonon-limited mobility {e/(mass*rate_sum)*1e4:.3e} cm^2/Vs")
print(f"screened/unscreened rate: DP {rate_dp/total(full_rate,T0,'DP',False):.3e}, "
      f"PE {rate_pe/total(full_rate,T0,'PE',False):.3e}")
print(f"DP mean q {mean_q*1e-9:.5f} nm^-1; first correction {100*correction:.2f} %")
print("NEGLECTED EFFECTS")
eta_l = (kB * T0 / (hbar * vl * kF)) ** 2 / 2
eta_t = (kB * T0 / (hbar * vt * kF)) ** 2 / 2
print(f"displaced-distribution excess rate from energy dependence alone at {T0:.2f} K: DP "
      f"{100*boltzmann('dp', eta_l)[0]:.3f} %, "
      f"PE transverse {100*boltzmann('pt', eta_t)[0]:.3f} %")
print(f"dynamic/static screened rate: DP {dynamic_ratio('dp'):.5f}, "
      f"PE transverse {dynamic_ratio('pt'):.5f}")
print(f"rough cubic constants C11,C12,C44: {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa")
print(f"cubic/isotropic limiting rate for a rigidly displaced distribution: DP {cubic_dp/iso_dp:.3f}, "
      f"PE {cubic_pe/iso_pe:.3f}")
gap = 1.5 * e
print(f"nonparabolic mass change from EF alone, 2EF/Eg, without the larger confinement part, rough Eg {gap/e:.1f} eV: {200*EF/gap:.2f} %")
impurity_mobility = 1e3
impurity_rate = e / (mass * impurity_mobility)
print(f"rough impurity mobility {impurity_mobility*1e4:.1e} cm^2/Vs: "
      f"rate {impurity_rate:.3e} 1/s")
print(f"impurity rate times kT/EF at {T0:.2f} K: "
      f"{impurity_rate*kB*T0/EF:.3e} 1/s")
print(f"mean q times impurity mean free path: {mean_q*vF/impurity_rate:.0f}")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough typical GaAs heterojunction values)
density 3.00e+11 cm^-2; mass 0.067 m_e; g 2
permittivity 12.9; mass density 5.30 g/cm^3
sound speeds: vl 5.20, vt 3.00 km/s
D 7.0 eV; h14 1.40e+09 V/m; mean layer distance 10.0 nm
SCALES
kF 0.1373 nm^-1; qs 0.1963 nm^-1; b 0.3000 nm^-1
EF 10.72 meV; vF 237.2 km/s
Bloch-Grueneisen temperature 2 hbar v kF/k: l 10.91 K, t 6.29 K
screening temperature hbar v qs/k: l 7.80 K, t 4.50 K
POWERS from direct golden-rule force, 2 to 4 mK
DP: screened 7.001, unscreened 5.000
PE: screened 5.001, unscreened 3.000
LIMITING COEFFICIENTS
DP rate/T^7 2.4426e+06 s^-1 K^-7
PE rate/T^5 4.7616e+07 s^-1 K^-5
FULL STATIC RATES: T(K), DP(1/s), power, full/limit; PE(1/s), power, full/limit
0.02 | 3.150e-06 7.01 1.007 | 1.537e-01 5.01 1.009
0.05 | 1.937e-03 7.01 1.015 | 1.513e+01 5.01 1.017
0.10 | 2.491e-01 7.00 1.020 | 4.840e+02 4.98 1.016
0.20 | 3.134e+01 6.94 1.002 | 1.492e+04 4.89 0.979
0.50 | 1.626e+04 6.67 0.852 | 1.169e+06 4.62 0.785
1.00 | 1.530e+06 6.28 0.626 | 2.320e+07 3.74 0.487
2.00 | 5.702e+07 3.97 0.182 | 1.794e+08 2.24 0.118
4.00 | 4.318e+08 2.09 0.011 | 6.182e+08 1.44 0.013
EXAMPLE at 0.10 K
total phonon rate 4.8425e+02 1/s; relaxation time 2.0651e-03 s
phonon-limited mobility 5.421e+13 cm^2/Vs
screened/unscreened rate: DP 5.142e-03, PE 6.057e-03
DP mean q 0.01816 nm^-1; first correction 4.20 %
NEGLECTED EFFECTS
displaced-distribution excess rate from energy dependence alone at 0.10 K: DP 0.495 %, PE transverse 0.559 %
dynamic/static screened rate: DP 0.99968, PE transverse 0.99989
rough cubic constants C11,C12,C44: 119, 54, 59 GPa
cubic/isotropic limiting rate for a rigidly displaced distribution: DP 2.653, PE 0.683
nonparabolic mass change from EF alone, 2EF/Eg, without the larger confinement part, rough Eg 1.5 eV: 1.43 %
rough impurity mobility 1.0e+07 cm^2/Vs: rate 2.625e+09 1/s
impurity rate times kT/EF at 0.10 K: 2.110e+06 1/s
mean q times impurity mean free path: 1641
all tests passed
```
